Appendix: Homogeneous deformation and the Cauchy relations for central forces

1. Premises and conventions

Consider a perfect periodic crystal with cells of volume Ω. It is treated classically and without thermal motion, and its energy is a sum of pair potentials φ(R) that depend on the separation R of the two atoms and on their species. Four premises are used.

(a) Every atom sits at an inversion centre of the crystal, and the inversion carries each atom into one of the same species.

(b) φ is twice continuously differentiable at the separations that occur, and the lattice sums may be differentiated term by term. A finite set of interacting neighbours satisfies the second condition.

(c) For crystals with several atoms per cell, the energy has a positive definite second derivative with respect to relative displacements of the sublattices.

(d) The deformation is small and homogeneous on the scale of the cell.

Repeated Latin indices are summed. A prime on φ denotes a derivative with respect to R. Tensile stress is positive. The sum Σ_R runs over all vectors R from the atoms of one cell to all other atoms, each with the potential belonging to its pair. With one atom per cell, R runs over the nonzero lattice vectors. Since every pair is shared by two atoms, the energy per cell is

U = ½ Σ_R φ(R).   (1)

2. Why the atoms follow the homogeneous deformation

Let a matrix F carry each bond vector R into R′ = F R. Because F is linear, −R is carried into −R′. The bonds of an atom therefore still occur in opposite pairs of equal length, and the two bonds of a pair have the same potential. Their forces on the atom, φ′(R′) R′/|R′| and its negative, cancel.

No atom thus feels a net force in the homogeneously deformed crystal, and U is stationary with respect to sublattice displacements for every small deformation. By premise (c) and continuity this stationary point is a local minimum. The relaxed energy is therefore the energy of the homogeneously deformed lattice, with no correction from internal displacements. With one atom per cell there are no relative sublattice displacements, and premise (c) is not needed.

3. Expansion of the energy

Define the Lagrangian strain η = ½(FᵀF − 1), a symmetric matrix. The new bond length obeys

R′² = R_i (FᵀF)_ij R_j = R² + 2q,   q = η_ij R_i R_j.   (2)

Differentiating (2) at fixed R gives R′ dR′ = dq, hence d/dq = (1/R′) d/dR′. Applying this operator once and twice, and then setting q = 0, gives

dφ/dq = φ′/R,
d²φ/dq² = (1/R) d(φ′/R)/dR = φ″/R² − φ′/R³.   (3)

Up to second order, each bond therefore contributes

φ(R′) = φ(R) + (φ′/R) q + ½ (φ″/R² − φ′/R³) q².   (4)

Write the energy per undeformed volume as

U/Ω = U₀/Ω + σ_ij η_ij + ½ C_ijkl η_ij η_kl,   (5)

where the coefficients are chosen symmetric in i and j, in k and l, and under exchange of the two pairs. This choice makes them unique. Inserting (4) into (1), with q = η_ij R_i R_j, and comparing with (5) gives

σ_ij = ½ Σ_R φ′ R_i R_j / (R Ω),   (6)

C_ijkl = ½ Σ_R (φ″/R² − φ′/R³) R_i R_j R_k R_l / Ω.   (7)

For a rotation-free deformation F = 1 + ε with symmetric ε, the definition gives η = ε + ½ε². The first-order energy per volume is then σ_ij ε_ij, so σ_ij is the stress in the undeformed state. If this stress vanishes, the term ½ε² does not contribute at second order, and C_ijkl are the ordinary elastic constants.

4. Cauchy relations

The product R_i R_j R_k R_l in (7) is unchanged by any permutation of its indices. Hence C_ijkl is symmetric in all four indices, and in particular

C_ijkl = C_ikjl.   (8)

In three dimensions a symmetric index pair takes six values. The pair symmetries alone leave 6·7/2 = 21 constants. A fully symmetric tensor is fixed by how many of its four indices equal 1, 2 and 3, which leaves 15 possibilities. The difference is six relations. In Voigt notation (1 = 11, 2 = 22, 3 = 33, 4 = 23, 5 = 13, 6 = 12) they read

C12 = C66,   C13 = C55,   C23 = C44,
C14 = C56,   C25 = C46,   C36 = C45.   (9)

For a cubic crystal C44 = C55 = C66 and C12 = C13 = C23, and (9) reduces to C12 = C44.

5. The role of zero stress

The tensor defined by (5) obeys (8) at any stress. The coefficients that connect a change of stress with a change of strain behave differently. To find them, apply (6) to the slightly deformed crystal taken as its own reference, which is allowed because the inversion centres survive. Under F = 1 + ε the changes are

δR_i = ε_ik R_k,   δΩ = Ω ε_kk,   δ(φ′/R) = (φ″/R² − φ′/R³) R_k R_l ε_kl.

To first order, (6) then gives

δσ_ij = C_ijkl ε_kl + ε_ik σ_kj + ε_jk σ_ik − σ_ij ε_kk.   (10)

Writing δσ_ij = B_ijkl ε_kl with B symmetric in k and l,

B_ijkl = C_ijkl + ½(δ_ik σ_jl + δ_il σ_jk + δ_jk σ_il + δ_jl σ_ik) − σ_ij δ_kl.   (11)

At zero stress B = C, and the relations (9) hold for the stress–strain coefficients too. Under a hydrostatic pressure P, σ_ij = −P δ_ij, and (11) gives B12 = C12 + P and B66 = C66 − P. With C12 = C66 this yields

B12 − B66 = 2P.   (12)

For stress–strain coefficients the equality B12 = B66 is thus lost under pressure, although the forces remain central.

6. Isotropic bodies in d dimensions

Sections 2 to 5 hold in the plane if the atoms are confined to it, Ω is the area per cell, stress is a force per length and indices take two values. An isotropic elastic tensor has the form

C_ijkl = λ δ_ij δ_kl + μ(δ_ik δ_jl + δ_il δ_jk).   (13)

Condition (8) requires the coefficients of δ_ij δ_kl and δ_ik δ_jl to be equal, so λ = μ.

Now stretch the unstressed body by a strain e along one axis and leave the d − 1 transverse directions free. By symmetry they share one strain e_t. Zero transverse stress means

λ[e + (d − 1)e_t] + 2μ e_t = 0.

The Poisson ratio is therefore

ν = −e_t/e = λ/[(d − 1)λ + 2μ] = 1/(d + 1),   (14)

where the last step uses λ = μ > 0. This is 1/4 in three dimensions and 1/3 in two.

7. The triangular lattice

It remains to show that the triangular lattice is elastically isotropic in its plane. Let a bond make the angle θ with the first axis and let n = R/R. Then

η_ij n_i n_j = ½(η11 + η22) + ½(η11 − η22) cos 2θ + η12 sin 2θ.   (15)

Rotation by π/3 maps the lattice onto itself, so the bonds fall into groups of six with equal length and angles θ + mπ/3, m = 0, …, 5. Over such a group cos 2θ, sin 2θ, cos 4θ and sin 4θ average to zero. Consequently cos² 2θ and sin² 2θ average to ½, and their cross term cos 2θ sin 2θ averages to zero. The square of (15) has the average

¼(η11 + η22)² + ⅛(η11 − η22)² + ½η12² = ⅛[(η_ii)² + 2 η_ij η_ij].   (16)

Since (16) holds for every symmetric η, and n_i n_j n_k n_l is fully symmetric, its average is ⅛(δ_ij δ_kl + δ_ik δ_jl + δ_il δ_jk). Likewise, (15) shows that n_i n_j averages to ½δ_ij. Equations (6) and (7) become

σ_ij = ¼ δ_ij Σ_R R φ′ / Ω,   (17)

λ = μ = (1/16) Σ_R (R² φ″ − R φ′) / Ω.   (18)

At zero stress the second term in (18) sums to zero by (17). For the lattice parameter a, the area per atom is Ω = (√3/2)a². If the first three shells interact, they contain six atoms each at the distances c_s a, with c₁ = 1, c₂ = √3 and c₃ = 2. Then

Σ_s c_s φ′(c_s a) = 0,   (19)

λ = μ = (√3/4) Σ_s c_s² φ″(c_s a).   (20)

From (13), C11 = 3μ and C12 = C66 = μ. The modulus for uniform change of area is λ + μ = 2μ. In uniaxial tension e_t = −e/3, so the stress is μ(e − e/3) + 2μe, and the two-dimensional Young modulus is Y = 8μ/3.

8. Numerical illustration

Take a model atomic sheet with one atom per cell of a triangular lattice, confined to its plane, in which each atom interacts with the 18 atoms of the first three shells through the Morse potential

φ(R) = D {exp[−2b(R/R₀ − 1)] − 2 exp[−b(R/R₀ − 1)]}.   (21)

The assumed parameters are D = 0.4 eV, R₀ = 0.28 nm and b = 4.5.

First, (19) is solved for the lattice parameter, which gives a = 0.2747 nm. This is smaller than R₀, so φ′(a) < 0: nearest neighbours repel each other, and the attraction of the outer shells balances them. The stress of the sheet vanishes although its individual bonds carry forces.

Second, (20) gives the constants of the model:

λ = μ = C12 = C66 = 16.0 N/m
C11 = 3μ = 47.9 N/m
λ + μ = 2μ = 32.0 N/m
Y = 8μ/3 = 42.6 N/m

Both μ and λ + μ are positive, so the sheet is stable against small homogeneous strains in its plane.

Third, the Poisson ratio follows without any use of elastic constants. Stretch the lattice by a strain of 10⁻⁵ along a nearest-neighbour direction, sum the energies of the deformed bonds, and choose the transverse strain at which the derivative of the energy with respect to it vanishes. The ratio of contraction to extension is 0.333. Stretching perpendicular to a nearest-neighbour direction gives 0.333. Both values agree with ν = 1/3 to within one part in a thousand, as (14) requires for an unstressed triangular lattice with central forces.